# The lead broadening matrix in the basis of outgoing modes

An electron in a nanoscale conductor can escape through a wire attached to it. Far inside the wire only travelling waves survive. At the junction, however, the wave function also contains components that die out with distance into the wire. Green's function calculations describe the escape by a broadening matrix $\Gamma$ with as many rows as there are orbitals at the junction. How does so large a matrix encode the few waves that can carry the electron away, and what do the decaying components contribute?

## The lead and its outgoing modes

The lead consists of identical cells $n=1,2,\ldots$ of length $a$, each with $N$ orthonormal orbitals. The Hermitian matrix $H_0$ acts within a cell, and $T$ couples cell $n$ to cell $n+1$, so that $H_{n,n+1}=T$ and $H_{n+1,n}=T^\dagger$. Cell 0 is built like the others but is counted as the edge of the device. At energy $z=E+i\eta$, with $\eta\ge 0$, the amplitudes obey

$$(z-H_0)u_n=Tu_{n+1}+T^\dagger u_{n-1},\qquad n\ge1. \tag{1}$$

Let $g$ be the block on cell 1 of the inverse of $z-H_{\rm lead}$, where the lead starts at cell 1. The term $T^\dagger u_0$ acts as a source on that cell, so

$$u_1=gT^\dagger u_0\equiv Fu_0 .$$

In the equation for cell 0 the lead appears only through $Tu_1$. Hence

$$Tu_1=\Sigma u_0,\qquad \Sigma=TgT^\dagger=TF,\qquad \Gamma=i(\Sigma-\Sigma^\dagger). \tag{2}$$

Beyond cell 1 lies another copy of the same lead, so $u_2=Fu_1$ and in general $u_n=F^nu_0$. An eigenvector $F\phi=\lambda\phi$ is therefore a mode $u_n=\lambda^n\phi$. At $\eta=0$ it is evanescent if $|\lambda|<1$ and open if $|\lambda|=1$, with $\lambda=e^{ika}$ and velocity $v>0$ directed into the lead. I normalize $\phi^\dagger\phi=1$ and collect the modes as columns of $U$.

I assume three conditions. Every open mode at $E$ has nonzero velocity, which excludes band edges and any other point where a band has zero slope. The separated lead has no surface state at $E$, and $U$ is invertible. Open modes that share one $k$ are chosen orthonormal and such that the velocity matrix is diagonal among them. The result is then, for $\eta\to0^+$ and $M$ open modes,

$$U^\dagger\Gamma U=\operatorname{diag}\!\left(\frac{\hbar v_1}{a},\ldots,\frac{\hbar v_M}{a},0,\ldots,0\right),\qquad \operatorname{rank}\Gamma=M. \tag{3}$$

The rank follows from the diagonal form because multiplication by invertible matrices does not change rank.

## First derivation: absorption in the whole lead

Take $\eta>0$. The response to any $u_0$ is then normalizable, so $\sum_n\|F^nu_0\|^2$ is finite. Applied to an eigenvector, this gives $|\lambda|<1$ for every mode. Inserting $u_1=Fu_0$ and $u_2=F^2u_0$ into (1) at $n=1$, for arbitrary $u_0$, gives

$$(z-H_0)F=TF^2+T^\dagger .$$

Multiply from the left by $F^\dagger$ and use $TF=\Sigma$ and $F^\dagger T^\dagger=\Sigma^\dagger$:

$$F^\dagger(z-H_0)F=F^\dagger\Sigma F+\Sigma^\dagger .$$

The adjoint equation is

$$F^\dagger(z^*-H_0)F=F^\dagger\Sigma^\dagger F+\Sigma .$$

Subtraction removes $H_0$, because it is Hermitian. With $\Sigma-\Sigma^\dagger=-i\Gamma$,

$$2i\eta F^\dagger F=-iF^\dagger\Gamma F+i\Gamma ,$$

and division by $i$ yields

$$\Gamma-F^\dagger\Gamma F=2\eta F^\dagger F. \tag{4}$$

Replacing $\Gamma$ repeatedly in the second term leaves a remainder $(F^\dagger)^K\Gamma F^K$, which vanishes as $K\to\infty$. Thus

$$\Gamma=2\eta\sum_{n=1}^{\infty}(F^\dagger)^nF^n,\qquad u_0^\dagger\Gamma u_0=2\eta\sum_{n=1}^{\infty}\|u_n\|^2. \tag{5}$$

The imaginary energy acts as a weak absorber that removes probability at the rate $2\eta/\hbar$ per unit norm. Equation (5) says that $u_0^\dagger\Gamma u_0/\hbar$ is the total rate of absorption in the lead. It also shows that $\Gamma$ has no negative eigenvalue.

Now take matrix elements of (4) between modes, using $F\phi_n=\lambda_n\phi_n$:

$$(1-\lambda_m^*\lambda_n)\,\phi_m^\dagger\Gamma\phi_n=2\eta\,\lambda_m^*\lambda_n\,\phi_m^\dagger\phi_n ,$$

$$\phi_m^\dagger\Gamma\phi_n=\frac{2\eta\,\lambda_m^*\lambda_n\,\phi_m^\dagger\phi_n}{1-\lambda_m^*\lambda_n}. \tag{6}$$

If at least one of the two modes is evanescent, $|\lambda_m^*\lambda_n|$ stays below 1 as $\eta\to0$. The denominator remains finite and the element vanishes in proportion to $\eta$. Physically, a decaying tail has finite total norm, so a vanishing absorber takes nothing from it.

Two open modes with different $k$ also give zero, since $\lambda_m^*\lambda_n\to e^{i(k_n-k_m)a}\ne1$. For one open mode the denominator itself vanishes. The dispersion relation $E(k)=E+i\eta$ shifts the wave number by $\delta k=i\eta/(dE/dk)=i\eta/(\hbar v)$ to first order, so

$$|\lambda|^2=e^{-2\eta a/(\hbar v)}\simeq1-\frac{2\eta a}{\hbar v}. \tag{7}$$

The condition $|\lambda|<1$ selects $v>0$, and (6) becomes

$$\phi^\dagger\Gamma\phi\to\frac{2\eta}{2\eta a/(\hbar v)}=\frac{\hbar v}{a}.$$

A travelling wave reaches about $\hbar v/(2\eta a)$ cells into the absorber. This growing length compensates the vanishing absorption per cell.

Several modes may share one $k$. The Bloch Hamiltonian is $H(k)=H_0+Te^{ika}+T^\dagger e^{-ika}$. Within the degenerate space, first-order perturbation theory requires $\delta k\,H'(k)\phi=i\eta\phi$, projected on that space. The limiting modes are thus eigenvectors of the Hermitian velocity matrix. They are orthogonal for different velocities and can be chosen orthonormal for equal ones. Then $\phi_m^\dagger\phi_n\to0$ removes their off-diagonal elements in (6), and (3) is complete.

## Second derivation: current through one interface

Now set $\eta=0$ from the start, and take the outgoing modes as given by the sign of their velocity. If incoming and outgoing waves share one $k$ at this energy, the velocity matrix must first be diagonalized in their whole degenerate space, since a mixture of the two is not an outgoing mode even if its mean velocity is positive. For two solutions $u$ and $w$ of (1) at the same real energy, define

$$J_n(u,w)=i\left(u_n^\dagger Tw_{n+1}-u_{n+1}^\dagger T^\dagger w_n\right). \tag{8}$$

Multiplying the equation for $w_n$ by $u_n^\dagger$ gives

$$u_n^\dagger(E-H_0)w_n=u_n^\dagger Tw_{n+1}+u_n^\dagger T^\dagger w_{n-1}.$$

Multiplying the adjoint of the equation for $u_n$ by $w_n$ gives

$$u_n^\dagger(E-H_0)w_n=u_{n+1}^\dagger T^\dagger w_n+u_{n-1}^\dagger Tw_n .$$

The left sides agree. Equating the right sides and collecting the terms of each interface,

$$u_n^\dagger Tw_{n+1}-u_{n+1}^\dagger T^\dagger w_n=u_{n-1}^\dagger Tw_n-u_n^\dagger T^\dagger w_{n-1},$$

which is $J_n=J_{n-1}$. For $u=w$ this is conservation of probability. The time-dependent Schrödinger equation gives the norm to the left of an interface the rate of loss $J_n(u,u)/\hbar$.

For outgoing solutions, $u_1=Fu_0$ and $w_1=Fw_0$, so at the first interface

$$J_0=i\,u_0^\dagger(TF-F^\dagger T^\dagger)w_0=u_0^\dagger\Gamma w_0. \tag{9}$$

The broadening matrix is therefore the current form of the outgoing solutions. Let $u$ be evanescent and $w$ any outgoing mode. Deep in the lead $u_n\to0$ while $w_n$ stays bounded, so $J_n\to0$. Since $J_n$ does not depend on $n$, it was zero at the first interface as well. The entire row and column of an evanescent mode vanish.

For two open modes, $J_1=\lambda_m^*\lambda_nJ_0$. Combined with $J_1=J_0$ this gives $(1-\lambda_m^*\lambda_n)J_0=0$, so $J_0=0$ unless the modes share the same $k$. For equal $k$,

$$J_0=i\phi_m^\dagger\left(\lambda T-\lambda^*T^\dagger\right)\phi_n=\frac1a\,\phi_m^\dagger H'(k)\phi_n, \tag{10}$$

because $H'(k)=ia(Te^{ika}-T^\dagger e^{-ika})$. The chosen basis makes this diagonal. To identify the diagonal element, differentiate $E=\phi^\dagger H\phi$:

$$\frac{dE}{dk}=\phi^\dagger H'\phi+E\,\frac{d}{dk}(\phi^\dagger\phi)=\phi^\dagger H'\phi ,$$

since the norm is fixed. With $dE/dk=\hbar v$, (10) equals $\hbar v/a$, and (3) follows again.

## Why the evanescent modes cannot be discarded

Inverting (3) gives

$$\Gamma=\sum_{n=1}^{M}\chi_n\frac{\hbar v_n}{a}\chi_n^\dagger,\qquad \chi_m^\dagger\phi_n=\delta_{mn}, \tag{11}$$

where the dual vectors $\chi_n$ are the columns of $(U^{-1})^\dagger$. If $u_0=\sum_nc_n\phi_n$, then $c_n=\chi_n^\dagger u_0$, and the escaping current is $\sum_{n\le M}(v_n/a)|c_n|^2$. Each $\chi_n$ must be orthogonal to all other modes, including the evanescent ones. These carry no weight in (11), yet they help to decide how much of a given $u_0$ belongs to each open mode.

Two orbitals suffice to show the effect. Let the open mode be $\phi_1=(1,0)$ and the evanescent mode $\phi_2=(\cos\theta,\sin\theta)$. The conditions $\chi_1^\dagger\phi_1=1$ and $\chi_1^\dagger\phi_2=0$ give $\chi_1=(1,-\cot\theta)$. The nonzero eigenvalue of $\Gamma$ is

$$\frac{\hbar v_1}{a}\|\chi_1\|^2=\frac{\hbar v_1}{a\sin^2\theta}.$$

It equals $\hbar v_1/a$ only if the modes are orthogonal. In general, $1=|\chi_n^\dagger\phi_n|\le\|\chi_n\|$, so the trace of $\Gamma$ is at least $\sum_{n\le M}\hbar v_n/a$. Equation (3) is a congruence, with $U^\dagger$ on the left. Unless $U$ is unitary, it is not a similarity transformation. Its nonzero entries are the eigenvalues of $\Gamma$ only if the open modes are orthonormal and orthogonal to every evanescent mode.

## Finite broadening, band edges and surface states

At finite $\eta$ the rank of $\Gamma$ is that of $T$, whatever the number of open modes. By (5), $\Gamma x=0$ requires $Fx=0$, and the converse also holds. If $T$ is invertible, so is $F=gT^\dagger$, because $g$ is invertible for $\eta>0$: its anti-Hermitian part is definite. Then $\Gamma$ has full rank $N$. Of its eigenvalues, $M$ tend to finite values and $N-M$ vanish with $\eta$.

A chain with one orbital per cell and $T=-t$, $t>0$, shows both kinds. With $H_0=0$, equation (1) gives $z=-t(\lambda+1/\lambda)$, while $\Sigma=-t\lambda$ gives $\Gamma=2t\operatorname{Im}\lambda$. Inside the band $E=-2t\cos ka$, so $\Gamma=2t\sin ka=\hbar v/a$. Outside the band $\lambda$ is real at $\eta=0$. Since $dz/d\lambda=t(1-\lambda^2)/\lambda^2$, a small $\eta$ produces

$$\operatorname{Im}\lambda=\frac{\eta\lambda^2}{t(1-\lambda^2)},\qquad \Gamma=\frac{2\eta\lambda^2}{1-\lambda^2},$$

in agreement with (6). At the lower edge $E=-2t$, write $\lambda=1-\delta$. Then $i\eta\simeq-t\delta^2$, so $\delta=\sqrt{\eta/t}\,e^{-i\pi/4}$ and $\Gamma\simeq\sqrt{2\eta t}$. The separation into finite and linear eigenvalues is lost there, so $\eta$ must be small compared with the distance to the nearest edge.

A surface state breaks the result differently. Take a chain of dimers with coupling 0.6 inside the cell and 1 between cells, at $E=0$. The vector $(1,0)$ solves the mode equation for both $\lambda=0$ and $\lambda=-0.6$, so the two columns of $U$ coincide. The corresponding surface state has weight $1-0.6^2=0.64$ on the first cell. Hence $|\Sigma|\simeq0.64/\eta$, or $6.4\times10^5$ at $\eta=10^{-6}$, which is the computed value. Here $\Gamma$ diverges although no channel is open.

A singular $T$ does no harm by itself. Two dimer chains with couplings 1 inside and 0.6 between cells, joined by rungs of strength 0.5, have $N=4$ and a $T$ of rank 2. Their bands are $\pm\varepsilon\pm0.5$ with $0.4\le\varepsilon\le1.6$. At $E=1.0$ the required values $\varepsilon=0.5$ and $1.5$ both lie in range. At $E=1.8$ only $1.3$ does, and at $E=2.3$ neither $1.8$ nor $2.8$ does. Counting the eigenvalues that stay finite as $\eta\to0^+$, the computed ranks are 2, 1 and 0: they follow the open channels, not the rank of $T$.

## A quantum wire in a magnetic field

Consider a hard-wall wire 80 nm wide in a two-dimensional electron gas with the rough GaAs mass $0.067\,m_e$, in a perpendicular field of 2 T, at 13 meV. A square grid of spacing $a=2.5$ nm gives $N=31$ orbitals per cell and a hopping energy $t=91.0$ meV. The field multiplies the hopping along the wire by a phase that varies across it. Then $T$ no longer commutes with $H_0$, and modes with different $\lambda$ need not be orthogonal.

Three channels are open per spin, with velocities of about 2.13, 1.71 and 1.15 in units of $10^5$ m/s. For the fastest,

$$\frac{\hbar v}{a}=\frac{(6.582\times10^{-13}\ \text{meV s})(2.131\times10^5\ \text{m/s})}{2.5\times10^{-9}\ \text{m}}=56.1\ \text{meV}.$$

The other two weights are 45.1 and 30.3 meV. Velocities obtained from the slopes of the bands agree with the diagonal elements of $U^\dagger\Gamma U$ to all printed digits. The largest element in an evanescent row or column is about $5\times10^{-11}$ meV, which is rounding error. The slowest evanescent mode has $|\lambda|=0.832$, so its amplitude decays over $-a/\ln|\lambda|=13.6$ nm on this grid; the continuum value is 13.3 nm.

The nonzero eigenvalues of $\Gamma$ are 66.7, 65.4 and 43.6 meV. Their sum, 175.7 meV, exceeds the sum of the weights, 131.5 meV, as the trace inequality requires. If the dual vectors are built from the three open modes alone, $\Gamma$ is wrong by 45%, measured by the Frobenius norm of the difference relative to that of $\Gamma$; on a grid three times finer the figure is 44%. With the field set to zero and all else fixed, this error falls to a relative $1.7\times10^{-9}$, which is the finite-difference error of the band slopes used as weights. There $T=-t$ times the unit matrix, every mode is an eigenvector of $H_0$, and the modes are orthonormal.

The ratio of the largest to the smallest singular value of $U$ is about $4.5\times10^4$ on this grid, and about $10^7$ when the spacing is halved, so some combination of modes nearly cancels. The result survives this. Building $g$ by repeated elimination of cells, without any modes, at $\eta=10^{-6}$ meV gives a $\Gamma$ that differs from (11) by a relative $1.3\times10^{-7}$.

At $\eta=0.1$, 0.01 and 0.001 meV the fourth eigenvalue of $\Gamma$ is 0.777, 0.0788 and 0.00789 meV. It is nearly linear in $\eta$ and far below the third eigenvalue at zero broadening, 43.6 meV. A numerical rank of 3 therefore needs a threshold between the two groups.

The rank also limits transport. In the standard formula, taken here as given, the transmission is $\operatorname{Tr}[\Gamma_LG\Gamma_RG^\dagger]$, where $G$ is the device Green's function and $L,R$ denote the leads. The matrix in the trace cannot have a rank above that of either $\Gamma$, so at most $M$ transmission channels are nonzero. For the uninterrupted wire the computed value is 3 per spin.

For a real GaAs wire, the count of three depends on the distance from 13 meV to the nearest subband edge, about 2.6 meV on this grid and 2.5 meV in the continuum limit. Thermal smearing at 1 K, taken as $4k_BT$, is 0.34 meV. With rough material values, the Zeeman splitting is 0.05 meV, nonparabolicity about 0.11 meV, and the disorder width 0.02 meV. The last uses the transport lifetime at a mobility of $10^6\ \text{cm}^2/\text{Vs}$, which belongs to very clean samples at low temperature. Small-angle scattering hardly lowers the mobility but also broadens the levels, so the true width can be ten or more times larger, some tenths of a meV. The hard wall is the most doubtful assumption, since electrostatic confinement is soft and depends on the electron density. Making the wire 5 nm narrower raises the third edge, which sets the margin, by about 0.8 meV toward 13 meV, and the fourth by about 1.5 meV away from it (1.6 meV in the continuum limit). Each of the effects estimated here is, alone, smaller than the margin. In the hard-wall model the count stays at three for widths from 70 to 95 nm, but a larger error in the width, or a softer wall, could change it. Spin-orbit coupling and self-consistent confinement are not estimated. Halving the grid changes the velocities by at most 0.9%, and their continuum limits lie within 1.2% of the values given. On the halved grid the weights $\hbar v/a$ and the nonzero eigenvalues of $\Gamma$ roughly double (divided by two, the eigenvalues differ from those given by up to 1.3%), because $\Gamma$ refers to a cell of chosen length; the velocities and the rank are the physical content.

## What each derivation assumes

Both derivations require a periodic lead with Hermitian $H_0$, and both exclude band edges and surface states at $E$. Inelastic loss inside the lead would spoil both: it adds absorption to (4) and makes $J_n$ depend on $n$.

The first derivation assumes that the limit $\eta\to0^+$ of the modes exists. In return it does not need to be told which waves are outgoing, since $|\lambda|<1$ selects them. It also proves that $\Gamma$ is nonnegative and gives the error at finite $\eta$. Its element formula (6) holds for any pair of eigenvectors of $F$, but determines all of $\Gamma$ only if they form a full set.

The second derivation works at real energy and takes the outgoing solutions as input. It says nothing about finite $\eta$. Its argument for evanescent modes uses only their decay, so it also holds when several of them merge and $F$ lacks a full set of eigenvectors. In that case $U$ is completed by any basis of the decaying subspace, and the zeros in (3) remain. The two views meet at $\eta=0$, where (4) becomes $\Gamma=F^\dagger\Gamma F$, the statement that the current through one interface equals the current through the next.

The numerical output below lists the values for the wire and the smaller models.

## Calculated quantities

```
rough effective mass: 0.067 m_e
width, grid spacing: 80.0, 2.5 nm
field: 2.0 T; energy: 13.0 meV
grid hopping: 90.985 meV
modes N, open channels M (per spin): 31, 3
open mode 1: k = 0.19637 1/nm, v = 2.1308 1e5 m/s
  hbar v/a = 56.1001 meV, from Gamma = 56.1001 meV
open mode 2: k = 0.13081 1/nm, v = 1.7130 1e5 m/s
  hbar v/a = 45.1017 meV, from Gamma = 45.1017 meV
open mode 3: k = 0.06529 1/nm, v = 1.1490 1e5 m/s
  hbar v/a = 30.2501 meV, from Gamma = 30.2501 meV
nonzero eigenvalues of Gamma: 66.6983, 65.3772, 43.6038 meV
largest other |eigenvalue|: 2.3e-10 meV
largest evanescent entry: 4.8e-11 meV
slowest evanescent |lambda|: 0.83187
its amplitude decay length: 13.581 nm
condition number of U: 44972.30
error if evanescent modes are dropped: 45.29 %
same error at zero field: 1.7e-07 %
decimation relative difference: 1.3e-07
eta = 1e-01 meV: first spurious eigenvalue = 7.7710e-01 meV
eta = 1e-02 meV: first spurious eigenvalue = 7.8791e-02 meV
eta = 1e-03 meV: first spurious eigenvalue = 7.8901e-03 meV
perfect-wire transmission (per spin): 3.00000000
dimer-ladder ranks at E = 1.0, 1.8, 2.3 (model units): 2, 1, 0
surface-state |Sigma| at eta = 1e-6: 6.40e+05 model units
largest velocity shift on halving grid: 0.874 %
lowest subband edges: 1.784, 5.655, 10.435, 16.578 meV
distance to nearest edge: 2.565 meV
thermal width 4kT at 1.0 K: 0.345 meV
Zeeman splitting, rough |g| = 0.44: 0.051 meV
nonparabolicity, rough gap 1.5 eV: 0.113 meV
disorder width, rough mobility 1e+06 cm2/Vs: 0.017 meV
largest edge shift for 5 nm less width: 1.544 meV
```
